# Built-in voltage from the parallel capacitance of a resistive Schottky diode

## Problem

A Schottky diode on uniformly doped n-type semiconductor has junction capacitance $C(V)$, no leakage, and a series resistance $r$ that does not depend on bias. The bias $V$ is positive in the forward direction. A capacitance meter applies a small voltage at angular frequency $\omega$ and, in parallel mode, reports the terminal admittance as $Y=G_p+j\omega C_p$.

The built-in voltage $V_{bi}$ is extracted in the usual way: $1/C_p^2$ is plotted against $V$, a straight line is fitted and extended to zero, and $V_T=kT/q$ is added to the voltage found there.

(a) Derive $C(V)$, keeping the term in $V_T$.

(b) Express $C_p$ through $C$, $r$ and $\omega$.

(c) Find, to leading order in the series resistance, the sign and size of the error in $V_{bi}$.

(d) Evaluate the error at 2 MHz and 300 K for a quasi-vertical GaN diode with these data:

- Schottky pad: a square of side 500 µm.
- Drift layer: donor density $N=3\times10^{16}\ \mathrm{cm^{-3}}$, relative permittivity 9.5, $V_{bi}=0.800$ V.
- Buried n⁺ layer, which collects the current: $3\times10^{18}\ \mathrm{cm^{-3}}$, mobility 200 cm²/Vs, thickness 2.0 µm.
- Access strip in the same n⁺ layer: three squares long, as wide as the pad, starting at one edge of the pad.

## Hints

1. Multiply Poisson's equation by the gradient of the band bending; it can then be integrated once.
2. Write the series impedance first, then invert it.
3. Express $1/C_p^2$ entirely through $y=1/C^2$ and $a=\omega^2r^2$. Ask which terms depend on bias.
4. Under the pad, the current in the n⁺ layer is not the same everywhere. Equate the dissipated power to that of a single resistor.

## Solution

### (a) The junction

Let $\psi(x)$ be the band bending in volts, zero in the neutral semiconductor and $\varphi=V_{bi}-V$ at the metal. No direct current flows, so the whole bias falls across the junction. The donors are taken as fully ionised and the electrons as non-degenerate, so the charge density is

$$\rho=qN\left(1-e^{-\psi/V_T}\right),\qquad \frac{d^2\psi}{dx^2}=\frac{\rho}{\varepsilon}.$$

The sign is positive because $\psi$ is minus the electrostatic potential. Multiplying by $d\psi/dx$ turns the left side into the derivative of $\tfrac12(d\psi/dx)^2$. Integration from the neutral region, where the field vanishes, gives the surface field $F$:

$$F^2=\frac{2}{\varepsilon}\int_0^{\varphi}\rho\,d\psi=\frac{2qN}{\varepsilon}\left[\varphi-V_T\left(1-e^{-\varphi/V_T}\right)\right].$$

For $\varphi\gg V_T$ the exponential is dropped. In the example $\varphi/V_T$ is at least $0.800/0.02585\approx31$. The charge on area $A$ is then

$$Q=\varepsilon AF=A\sqrt{2q\varepsilon N(\varphi-V_T)},$$

and differentiation with respect to $\varphi$ gives

$$C=\frac{dQ}{d\varphi}=A\sqrt{\frac{q\varepsilon N}{2(\varphi-V_T)}},\qquad \frac1{C^2}=s\,(V_{bi}-V_T-V),\quad s=\frac{2}{q\varepsilon NA^2}.$$

The true line reaches zero at $V=V_{bi}-V_T$, which is why $V_T$ is added to the intercept.

### (b) The reported capacitance

The impedance is $Z=r+1/(j\omega C)=(1+j\omega rC)/(j\omega C)$. Inverting it and multiplying numerator and denominator by $1-j\omega rC$,

$$Y=\frac{j\omega C(1-j\omega rC)}{1+(\omega rC)^2}=\frac{\omega^2rC^2+j\omega C}{1+u},\qquad u=(\omega rC)^2.$$

The real and imaginary parts are

$$G_p=\frac{\omega^2rC^2}{1+u},\qquad C_p=\frac{C}{1+u}.$$

The resistor takes part of the alternating voltage: the junction receives the fraction $1/(1+j\omega rC)$, whose squared magnitude is $1/(1+u)$. The reactive power falls by this factor, and so does the parallel capacitance. In series mode the meter would interpret the imaginary part of $Z$, which is $-1/(\omega C)$, and would return $C$ itself in this model.

### (c) The error in the built-in voltage

With $y=1/C^2$ and $a=\omega^2r^2$ we have $u=a/y$, so

$$\frac1{C_p^2}=y\left(1+\frac ay\right)^2=y+2a+\frac{a^2}{y}.$$

Relative to $y$, the three terms are $1$, $2u$ and $u^2$. For $u\ll1$ the last is dropped:

$$\frac1{C_p^2}\simeq s\,(V_{bi}-V_T-V)+2\omega^2r^2.$$

The added term is independent of bias. It lifts the line without tilting it, and since the line falls towards forward bias, its zero moves to a higher voltage. Setting the right side to zero gives $V=V_{bi}-V_T+2\omega^2r^2/s$. After $V_T$ is added, the extracted built-in voltage is too high by

$$\boxed{\Delta V=\frac{2\omega^2r^2}{s}=q\varepsilon NA^2\omega^2r^2>0.}$$

The error vanishes as $\omega^2$ at low frequency. At fixed $r$ it grows as $A^2$. Because $y=s(V_{bi}-V_T-V)$ and $a=uy$, it can also be written

$$\Delta V=2u(0)\,(V_{bi}-V_T),$$

where $u(0)$ is the value at zero bias. A small $u$ is therefore multiplied by twice a voltage of order one volt.

The barrier height follows from $\Phi_B=qV_{bi}+kT\ln(N_c/N)$, with $N_c$ the effective density of states of the conduction band. The doping comes from the slope, which is unchanged at this order, so $\Phi_B$ is too high by $q\Delta V$.

### (d) Numbers

The sheet resistance of the n⁺ layer is one over the product of charge, density, mobility and thickness, which gives $R_s=52.01\ \Omega$ per square. The strip contributes $3R_s=156.04\ \Omega$.

Under the pad, of length $L$, the junction feeds current into the layer almost uniformly. The sheet current therefore grows as $Ix/L$ from the far edge to the strip. For a square pad the dissipation is

$$\int_0^L\left(\frac{Ix}{L}\right)^2R_s\frac{dx}{L}=\frac{I^2R_s}{3},$$

equivalent to $17.34\ \Omega$ in series. The total is $r=173.38\ \Omega$.

With $\omega=1.2566\times10^7$ rad/s, the lift is $2\omega^2r^2=9.493\ \mathrm{nF^{-2}}$, and the slope magnitude is $s=79.149\ \mathrm{nF^{-2}/V}$. Hence

$$\Delta V=\frac{9.493}{79.149}\ \mathrm V=0.120\ \mathrm V.$$

At selected biases the model gives:

| $V$ (V) | $C$ (pF) | $C_p$ (pF) | $1/C^2$ (nF⁻²) | $1/C_p^2$ (nF⁻²) |
|---|---|---|---|---|
| 0 | 127.75 | 118.57 | 61.27 | 71.13 |
| −1 | 84.39 | 81.63 | 140.42 | 150.08 |
| −5 | 46.78 | 46.30 | 457.02 | 466.56 |

Before rounding, the last two columns differ by 9.86, 9.65 and 9.54 nF⁻². The excess over 9.49 is the dropped term $a^2/y$, which is largest where $C$ is largest.

A least-squares line through 21 equally spaced biases from −5 to 0 V gives $V_{bi}=0.923$ V. The error is 0.123 V, about 3 % above the leading-order value. The apparent doping is only 0.06 % too high, and no point departs from the fitted line by more than 0.14 nF⁻², under 0.2 % of its value, so neither the slope nor a visible curvature reveals the fault.

### Comparison with real diodes

The material parameters are rough typical values for GaN. With an effective mass of $0.20\,m_0$, so that $N_c=2.24\times10^{18}\ \mathrm{cm^{-3}}$, they imply a barrier of about 0.91 eV, in the rough range for nickel on n-type GaN. The permittivity of GaN depends on direction: 9.5 is a value usually quoted perpendicular to the c axis, while about 10.4 is quoted along it, the field direction in a c-plane diode. With 10.4 the fitted error would be about 0.135 V instead of 0.123 V. The resistance is far from typical of a good layout: it comes mostly from the long one-sided strip. With $r=10\ \Omega$ and all else fixed, the error would be $120\times(10/173.38)^2\approx0.4$ mV.

Real diodes also have edge capacitance and lead inductance. Taking the first as permittivity times perimeter, 0.168 pF, raises the fitted $V_{bi}$ by 7.9 mV; leads of 100 nH lower it by 2.7 mV. The edge value is only an order-of-magnitude estimate that depends on the geometry of the rim, and the shift is proportional to it: half the value gives 4.0 mV. For a thin pad on a flat surface, a two-dimensional solution of Poisson's equation with the field in the air neglected gives about 0.64 of the value, a shift of 5 mV. Together with the distributed pad resistance, an ohmic contact of $10^{-5}\ \Omega\,\mathrm{cm^2}$, 100 µm long, the undepleted part of a drift layer 2 µm thick with mobility 800 cm²/Vs, and an estimate of thermionic leakage enhanced by tunnelling, the net change, with the 0.168 pF edge value, is small beside 0.12 V: +6.2 mV if the drift layer is counted only as a vertical resistance, and +5.3 mV when its sideways conduction under the pad, in parallel with the n⁺ layer, is included. That leakage estimate, made for the planar field under the pad, is negligible, with a conductance of a few times $10^{-7}$ of $\omega C$ at most, but leakage at the rim of the pad or through crystal defects can be much larger and is not included. Nor are traps, doping gradients or interface layers, so the net change is not a full error budget. The planar field under the pad reaches 0.26 MV/cm at −5 V, well below the rough breakdown field of 3 MV/cm. At the rim the field is larger. For a thin pad with an ideally sharp edge on a flat surface that continues beyond it, the field grows as the inverse square root of the distance from the edge; with the field in the air neglected, it is about 0.8 MV/cm at 10 nm and exceeds 1 MV/cm within about 6 nm. For a mesa etched flush with the pad the singularity is weaker, so the margin there depends on the shape and termination of the edge.

## Variation 1: does the sign survive beyond leading order?

**Question.** Keep the term $a^2/y$. Is the fitted $V_{bi}$ still too high?

**Solution.** Take two points $y_1\neq y_2$ on the curve $y+2a+a^2/y$, with $u_i=a/y_i$. The chord through them has slope, with respect to $y$,

$$1+\frac{a^2/y_2-a^2/y_1}{y_2-y_1}=1-\frac{a^2}{y_1y_2}=1-u_1u_2.$$

Its zero lies at

$$y_0=y_1-\frac{y_1+2a+au_1}{1-u_1u_2}=-\frac{a(2+u_1+u_2)}{1-u_1u_2},$$

where $y_1u_1u_2=au_2$ was used. Since $y=s(V_{bi}-V_T-V)$, the voltage error is $-y_0/s$. With $\Delta V=2a/s$ this is

$$\delta V=\Delta V\,\frac{1+\tfrac12(u_1+u_2)}{1-u_1u_2}.$$

A least-squares line through three or more distinct biases is also such a chord. Its residuals $e_i$ satisfy $\sum e_i=0$ and $\sum V_ie_i=0$. If they changed sign only once, at $V_*$, all non-zero terms of $\sum(V_i-V_*)e_i$ would have the same sign and the sum could not vanish. They therefore change sign at least twice, and the line cuts the curve at two points inside the measured range.

Let $u_{max}<1$ be the largest $u$ in that range. The expression for $\delta V$ increases with both $u_1$ and $u_2$, and setting both to $u_{max}$ gives its upper limit:

$$\Delta V<\delta V<\Delta V\,\frac{1+u_{max}}{1-u_{max}^2}=\frac{\Delta V}{1-u_{max}}.$$

So the sign survives. In the example $u_{max}=0.0775$, and the fitted error of 123.4 mV lies between 119.9 and 130.0 mV.

The condition $u_{max}<1$ matters. The local slope with respect to $y$ is $1-u^2$, which is negative for $u>1$: the reported $1/C_p^2$ then falls as reverse bias grows, and the extraction loses its meaning. For this diode at zero bias, $u=1$ is reached at 7.19 MHz.

## Variation 2: recovering the true value

**Question.** How can $V_{bi}$ be recovered from parallel-mode readings, first at one frequency and then from the fitted intercepts at two?

**Solution.** The meter also gives the dissipation factor. From part (b),

$$D=\frac{G_p}{\omega C_p}=\omega rC,\qquad\text{so}\qquad C=C_p(1+D^2).$$

At zero bias $D=0.2783$, and $118.57\times(1+0.0775)=127.8$ pF restores the junction value. Correcting every point returns $V_{bi}=0.800$ V. The method assumes that all the loss is in series; leakage would also contribute to $D$. It does not remove reactive parasitics: with the 0.168 pF edge capacitance alone the corrected fit gives 0.807 V, and with the 100 nH leads alone 0.797 V.

With two frequencies, write the fitted value as $V_{bi}+\alpha\omega^2+\beta\omega^4$, neglecting higher powers. Extrapolating linearly in $\omega^2$ to zero gives

$$\frac{\omega_2^2V_1-\omega_1^2V_2}{\omega_2^2-\omega_1^2}=V_{bi}-\beta\,\omega_1^2\omega_2^2.$$

The fits at 1 and 2 MHz give 0.8302 and 0.9234 V, hence $(4\times0.8302-0.9234)/3=0.799$ V. The result is slightly low because $\beta>0$: in the expression for $\delta V$ in Variation 1 the first correction, $\tfrac12(u_1+u_2)\Delta V$, is positive and grows as $\omega^4$. At 2 MHz $\beta\omega_2^4\approx123.4-119.9=3.5$ mV, and with $\omega_1^2=\omega_2^2/4$ the expected shortfall is 0.9 mV, in agreement with the 0.7991 V that the extrapolation gives to four digits. The extrapolation removes only errors that vanish with frequency. With the 100 nH leads it still gives 0.799 V, but with the 0.168 pF edge capacitance it gives 0.806 V. It also assumes that $C$ itself does not depend on frequency, which traps can violate.

## Computed results

```
Temperature 300 K, kT/q = 25.85 mV, eps_r = 9.5
Drift donors 3.0e+16 cm^-3, true Vbi = 0.800 V
Pad side 500 um, area 2.50e-03 cm^2
Frequency 2.0 MHz, omega = 1.2566e+07 rad/s
Buried layer: 3.0e+18 cm^-3, 200 cm^2/Vs, 2.0 um
Sheet resistance 52.01 ohm/square, strip 3 squares
Strip 156.04 ohm, pad third 17.34 ohm, r = 173.38 ohm
V (V) | C (pF) | Cp (pF) | 1/C^2 (nF^-2) | 1/Cp^2 (nF^-2) | u
  0.0 | 127.75 | 118.57 | 61.27 | 71.13 | 0.07747
 -1.0 | 84.39 | 81.63 | 140.42 | 150.08 | 0.03380
 -2.0 | 67.49 | 66.06 | 219.57 | 229.17 | 0.02162
 -5.0 | 46.78 | 46.30 | 457.02 | 466.56 | 0.01039
Constant offset 2 w^2 r^2 = 9.493 nF^-2
True slope magnitude = 79.149 nF^-2/V
Leading-order error dV = 119.94 mV
Upper bound dV/(1-u_max) = 130.02 mV
Fit of 21 points, -5 to 0 V: Vbi = 0.9234 V
Error of fit = 123.44 mV
Apparent doping = 3.0018e+16 cm^-3, excess 0.059 %
D at 0 V = 0.2783; Vbi after D correction = 0.8000 V
Vbi fitted at 1.0 MHz = 0.8302 V
Vbi extrapolated from two frequencies = 0.7991 V
Frequency where u = 1 at 0 V: 7.19 MHz
Effective mass 0.20 m0, Nc = 2.24e+18 cm^-3, N/Nc = 0.0134
Barrier height from true Vbi = 0.912 eV
At -5 V: surface field 0.257 MV/cm, depletion width 0.450 um
At -5 V: image lowering 62.4 meV, tunnelling factor 1.83
Largest leakage G/(wC) = 3.0e-07
Contact: 1e-05 ohm cm^2, length 100 um, resistance 0.456 ohm
Lead inductance 100 nH, edge capacitance 0.168 pF
Drift layer: 2.0 um, 800 cm^2/Vs
Change of fitted Vbi, distributed pad: +0.24 mV
Change of fitted Vbi, ohmic contact: +0.67 mV
Change of fitted Vbi, lead inductance: -2.7 mV
Change of fitted Vbi, undepleted drift: +0.028 mV
Change of fitted Vbi, edge: +7.9 mV
Change of fitted Vbi, leakage: +5.4e-05 mV
All neglected effects together: +6.19 mV, fitted Vbi = 0.9296 V
```
